# Recovering the parameters of a Pekar polaron run for anatase

## The problem

A run minimised the Pekar functional for an electron in a continuum model of anatase TiO₂. An averaged scalar mass $m$ replaces the mass tensor, and the dielectric response is isotropic. The log holds these values, made for this exercise and rounded to the last digit shown:

| quantity | value | rounding error at most |
|---|---|---|
| energy $E$ | −25.8 meV | 0.05 meV |
| mean radius $\langle r\rangle$ | 1.77 nm | 0.005 nm |
| rms radius $r_2=\langle r^2\rangle^{1/2}$ | 1.92 nm | 0.005 nm |

The trial function was one of $e^{-br}$, $e^{-b^2r^2/2}$ and $(1+br)e^{-br}$, with $b$ optimised. The high-frequency dielectric constant was set in all directions to the compiled c-axis value $\varepsilon_\infty$ = 5.41 (Gonzalez et al.), taken here without error. Find the trial form, $m$ and the static dielectric constant $\varepsilon_s$ used in the run.

## The functional

We use SI units and define

$$C=\frac{e^2}{4\pi\varepsilon_0\kappa},\qquad \frac1\kappa=\frac1{\varepsilon_\infty}-\frac1{\varepsilon_s}.$$

The starting point is the Fröhlich Hamiltonian: a parabolic band coupled linearly to one harmonic, dispersionless phonon branch of frequency $\omega$. Its coupling is $|V_q|^2=2\pi C\hbar\omega/(\mathcal V q^2)$ in a volume $\mathcal V$. Energies are counted from the band edge plus the phonon zero-point energy.

Take a product of a real, normalised electron function $\psi$ and a coherent lattice state. Minimising over the amplitude of each mode gives $-|V_q|^2|\rho_q|^2/\hbar\omega$, where $\rho_q$ is the Fourier transform of $\psi^2$. The sum over modes yields

$$E[\psi]=\frac{\hbar^2}{2m}\int|\nabla\psi|^2d^3r-\frac C2\iint\frac{\psi^2(\mathbf r)\psi^2(\mathbf r')}{|\mathbf r-\mathbf r'|}d^3r\,d^3r'.$$

Since $E[\psi]$ is an expectation value of the Hamiltonian, it is an upper bound on the ground-state energy.

## Closed solutions for the three forms

Write $\psi(\mathbf r)=b^{3/2}u(b\mathbf r)$ with $u$ normalised, and let $x=br$. Then

$$E(b)=\frac{t\hbar^2b^2}{2m}-\frac{JCb}2,\qquad t=\int|\nabla u|^2d^3x.$$

Here $J$ is the double integral for $u$. With the radial density $p(x)=4\pi x^2u^2$ and the enclosed fraction $Q(x)=\int_0^x p\,dx'$, the shell theorem gives

$$J=2\int_0^\infty\frac{p(x)Q(x)}x\,dx.$$

For the third form,

$$p=\tfrac47x^2(1+x)^2e^{-2x},\qquad Q=1-e^{-2x}\left(1+2x+2x^2+\tfrac87x^3+\tfrac27x^4\right).$$

Setting $dE/db=0$ gives

$$b=\frac{JCm}{2t\hbar^2},\qquad E=-\frac{J^2}{4t}\,\frac{mC^2}{2\hbar^2}=-g\,\alpha^2\hbar\omega,$$

with $g=J^2/(4t)$ and the coupling constant $\alpha=(C/\hbar)\sqrt{m/(2\hbar\omega)}$.

With $s_1=\langle x\rangle$ and $s_2=\langle x^2\rangle^{1/2}$, the integrals are:

| form | $t$ | $J$ | $s_1$ | $s_2$ | $g$ |
|---|---|---|---|---|---|
| $e^{-br}$ | 1 | 5/8 | 3/2 | $\sqrt3$ | $(5/16)^2$ = 0.09766 |
| $e^{-b^2r^2/2}$ | 3/2 | $\sqrt{2/\pi}$ | $2/\sqrt\pi$ | $\sqrt{3/2}$ | $1/(3\pi)$ = 0.1061 |
| $(1+br)e^{-br}$ | 3/7 | 0.42833 | 15/7 | $9/\sqrt{14}$ | 0.1070 |

At equal parameters the third form gives the lowest energy of the three.

## Inverting the log

**Step 1: the form.** The ratio $\langle r\rangle/r_2=s_1/s_2$ contains neither $m$ nor $C$. The log gives 0.922, with a first-order error of at most 0.005.

**Step 2: mass and coupling.** At the minimum the interaction term is minus twice the kinetic term, so

$$|E|=\frac{t\hbar^2b^2}{2m}=\frac{JCb}4.$$

Inserting $b=s_2/r_2$ gives

$$m=\frac{t s_2^2\hbar^2}{2|E|r_2^2},\qquad \kappa=\frac{e^2Js_2}{16\pi\varepsilon_0|E|r_2}.$$

Each form would read the same log differently:

| form | $s_1/s_2$ | $m/m_e$ | $\kappa$ |
|---|---|---|---|
| $e^{-br}$ | 0.866 | 1.20 | 7.87 |
| $e^{-b^2r^2/2}$ | 0.921 | 0.901 | 7.10 |
| $(1+br)e^{-br}$ | 0.891 | 0.993 | 7.49 |

Of the three ratios, the Gaussian one alone agrees with the log within its error. The Gaussian row therefore holds the solution.

**Step 3: the static constant.** From the definition of $\kappa$,

$$\varepsilon_s=\left(\frac1{\varepsilon_\infty}-\frac1\kappa\right)^{-1},$$

which gives $\varepsilon_s$ = 22.7.

## How the errors carry through

Differentiating the logarithms of the Gaussian results gives

$$\frac{\delta m}m=-\frac{\delta|E|}{|E|}-2\frac{\delta r_2}{r_2},\qquad
\frac{\delta\kappa}\kappa=-\frac{\delta|E|}{|E|}-\frac{\delta r_2}{r_2},\qquad
\frac{\delta\varepsilon_s}{\varepsilon_s}=-\frac{\varepsilon_s}\kappa\,\frac{\delta\kappa}\kappa.$$

The largest first-order errors follow when both rounding errors have the same sign:

- $m/m_e$ = 0.901 ± 0.006
- $\kappa$ = 7.10 ± 0.03
- $\varepsilon_s$ = 22.7 ± 0.3

The last step multiplies the relative error by $\varepsilon_s/\kappa$ = 3.2. The interval for $\varepsilon_s$ contains the compiled c-axis value 22.7 (Gonzalez et al.), so the log is compatible with a run that used it.

The errors of $m$ and $\kappa$ are linked. In the combination

$$\frac{\kappa^2}m=\frac1{6\pi\hbar^2|E|}\left(\frac{e^2}{4\pi\varepsilon_0}\right)^2$$

the radius cancels. Its relative error is at most 0.19 percent, against 0.71 percent for $m$.

## What the recovered parameters imply

**Size.** The rms radius is 2.0 times the lattice constant $c$ = 9.5143 Å (compiled by Horn, 1972).

**Trial form.** With the recovered $m$ and $\kappa$, the form $(1+br)e^{-br}$ would give −26.0 meV. This is lower than the logged energy by more than the rounding error, so the run did not reach the minimum of the functional.

**Coupling.** The functional contains $m$ and $C$ but not $\omega$, so the log cannot supply $\alpha$. For an assumed phonon energy $\hbar\omega$ = 90 meV,

$$\alpha=\sqrt{\frac{3\pi|E|}{\hbar\omega}},$$

which gives $\alpha$ = 1.64.

**Electron frequency.** The Gaussian is the ground state of an oscillator of frequency $\Omega=\hbar b^2/m$. Inserting $b$ gives

$$\Omega=\frac{4\alpha^2}{9\pi}\,\omega,\qquad \hbar\Omega=\tfrac43|E|.$$

Here $\Omega/\omega$ = 0.382. A lattice that responds to the time-averaged electron density requires $\Omega\gg\omega$, and this model does not meet that condition.

**Ground state.** The Lee–Low–Pines upper bound for the same Hamiltonian is $-\alpha\hbar\omega$, here −148 meV. The Gaussian energy $-\alpha^2\hbar\omega/(3\pi)$ lies below it if $\alpha>3\pi$, which is not the case here. The logged energy is thus a valid upper bound, but it is not the polaron ground-state energy of this model.

## Answer

The run used the Gaussian, with $m$ = 0.901 $m_e$ and $\varepsilon_s$ = 22.7, within the errors given above.